# Equal-action theorem for elastic two-step tunnelling through a triangular barrier: test program

```python
# Result under test: for elastic two-step tunnelling through a triangular
# barrier U(x) = PHI - F*x, the best trap splits the WKB action S = B/F into
# equal halves. It sits at x = (1 - 2**(-2/3))*L with L = PHI/F, its depth is
# 2**(-2/3)*PHI, and the rate varies as exp(-B/(2F)).
# Symbols: PHI barrier height (eV), F force on the electron (eV/nm, equal in
# number to the field in V/nm), C = 2m/hbar^2 (1/(eV nm^2)), EF cathode Fermi
# energy (eV). Electron energy is measured from the cathode Fermi level.
# S1, S2: actions before and after the trap; gamma: level widths (eV).
# Independent road: exact Airy-function scattering from barrier + point well.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, cumulative_trapezoid
from scipy.optimize import brentq, minimize_scalar
from scipy.special import airy, expit

PHI = 3.1            # rough Si/SiO2 barrier, eV
MASS = 0.42          # rough tunnelling mass in SiO2, electron masses
EF = 1.0             # round model parameter, eV
THICKNESS = 8.0      # oxide thickness, nm
FIELD = 0.6          # V/nm, that is 6 MV/cm
C = 2 * MASS * const.m_e * const.e / const.hbar**2 * 1e-18
HBAR_EV = const.hbar / const.e
B = 4 / 3 * np.sqrt(C) * PHI**1.5          # V/nm
BEST_FRACTION = 1 - 2**(-2 / 3)
BEST_DEPTH = 2**(-2 / 3) * PHI
KAPPA_BEST = np.sqrt(C * BEST_DEPTH)
G = 4 * np.sqrt(EF * PHI) / (EF + PHI)     # ratio of left to right prefactor


def actions(x, field):
    total = B / field
    second = total * (1 - x * field / PHI)**1.5
    return total - second, second


def wkb_widths(x, field):
    first, second = actions(x, field)
    depth = PHI - field * x
    return 2 * depth * G * np.exp(-first), 2 * depth * np.exp(-second)


def wave_parts(energy, x_trap, field):
    """Incident amplitude = bare + strength*kick for a unit outgoing wave."""
    length = (C * field)**(-1 / 3)
    z0 = (PHI - energy) / (field * length) + 0j
    zt = z0 - x_trap / length
    a0, da0, b0, db0 = airy(z0)
    at, _, bt, _ = airy(zt)
    k = np.sqrt(C * (energy + EF) + 0j)

    def incident(f, df):
        return (f - df / (1j * k * length)) / 2

    bare = incident(b0 + 1j * a0, db0 + 1j * da0)
    kick = np.pi * length * (bt + 1j * at) * incident(
        a0 * bt - b0 * at, da0 * bt - db0 * at)
    return bare, kick, k, length


def transmission(energy, x_trap, field, strength):
    bare, kick, k, length = wave_parts(energy, x_trap, field)
    return 1 / (np.pi * length * k.real * np.abs(bare + strength * kick)**2)


def exact_resonance(x_trap, field):
    """Tune the well to resonance at energy 0; return width and peak area."""
    bare, kick, _, _ = wave_parts(0.0, x_trap, field)
    strength = -(bare * np.conj(kick)).real / abs(kick)**2

    def amplitude(energy):
        p = wave_parts(energy, x_trap, field)
        return p[0] + strength * p[1]

    h = 1e-5
    slope = (amplitude(h) - amplitude(-h)) / (2 * h)
    pole = -amplitude(0.0) / slope
    width = 2 * abs(pole.imag)
    n = 200
    theta = (np.arange(n) + 0.5) * np.pi / n - np.pi / 2
    energy = pole.real + width / 2 * np.tan(theta)
    weight = width / 2 / np.cos(theta)**2 * np.pi / n
    area = np.sum(transmission(energy, x_trap, field, strength) * weight)
    return width, area


def split_action(barrier):
    """Total action and half-action position by quadrature of 2*kappa."""
    x = np.linspace(1e-6, PHI / FIELD, 200001)
    kappa = np.sqrt(C * np.maximum(barrier(x), 0))
    running = cumulative_trapezoid(2 * kappa, x, initial=0)
    return running[-1], np.interp(running[-1] / 2, running, x)


L = PHI / FIELD
S = B / FIELD
x_best = BEST_FRACTION * L
print(f"barrier height {PHI:.2f} eV, mass {MASS:.2f} m_e")
print(f"cathode Fermi energy {EF:.2f} eV, oxide {THICKNESS:.1f} nm")
print(f"field {10*FIELD:.1f} MV/cm, oxide voltage {FIELD*THICKNESS:.2f} V")
print(f"barrier length L {L:.3f} nm")
print(f"Fowler-Nordheim B {10*B:.1f} MV/cm, half {5*B:.1f} MV/cm")
print(f"total action S {S:.2f}, half {S/2:.2f}")
print(f"exp(-S) {np.exp(-S):.3e}, exp(-S/2) {np.exp(-S/2):.3e}")

# Action and equal-split position from direct quadrature
S_num, x_num = split_action(lambda x: PHI - FIELD * x)
assert abs(S_num / S - 1) < 1e-5
assert abs(x_num - x_best) < 1e-4
assert L < THICKNESS
print(f"quadrature: S {S_num:.3f}, half-action position {x_num:.4f} nm")
print(f"best trap: x/L {BEST_FRACTION:.4f}, x {x_best:.3f} nm")
print(f"best trap depth {BEST_DEPTH:.3f} eV, ratio {BEST_DEPTH/PHI:.4f}")
s1_mid, s2_mid = actions(L / 2, FIELD)
print(f"trap at L/2: S1 {s1_mid:.2f}, S2 {s2_mid:.2f}")

# Series rule and widths against exact scattering, on and off the optimum
print("exact scattering at 8 MV/cm: x/L, width eV, WKB eV, area ratio")
for fraction in (0.30, 0.37, 0.45):
    x = fraction * PHI / 0.8
    width, area = exact_resonance(x, 0.8)
    left, right = wkb_widths(x, 0.8)
    area_wkb = 2 * np.pi * left * right / (left + right)
    assert abs(width / (left + right) - 1) < 0.06
    assert abs(area / area_wkb - 1) < 0.06
    print(f"  {fraction:.2f} {width:.3e} {left+right:.3e} {area/area_wkb:.4f}")

# Best position and field dependence found without WKB
print(f"prefactor ratio g {G:.3f}")
print("F MV/cm, exact best x/L, shifted WKB x/L, max area eV, WKB eV")
fields = np.array([0.6, 0.8, 1.0])
log_two_step, log_direct, offsets = [], [], []
for field in fields:
    end = PHI / field
    found = minimize_scalar(
        lambda u: -np.log(exact_resonance(u * end, field)[1]),
        bounds=(0.25, 0.50), method="bounded", options={"xatol": 1e-6})
    shifted = BEST_FRACTION + np.log(G) / (4 * KAPPA_BEST * end)
    peak = np.exp(-found.fun)
    peak_wkb = 2*np.pi * BEST_DEPTH * np.sqrt(G) * np.exp(-B / (2*field))
    assert abs(found.x - BEST_FRACTION) < 0.015
    assert abs(found.x - shifted) < 0.004
    assert abs(peak / peak_wkb - 1) < 0.06
    offsets.append(found.x - BEST_FRACTION)
    log_two_step.append(np.log(peak))
    log_direct.append(np.log(transmission(0.0, 0.5 * end, field, 0.0)))
    print(f"  {10*field:.0f} {found.x:.4f} {shifted:.4f} "
          f"{peak:.3e} {peak_wkb:.3e}")
assert 0 < offsets[0] < offsets[1] < offsets[2]
slope_two = -np.polyfit(1 / fields, log_two_step, 1)[0]
slope_one = -np.polyfit(1 / fields, log_direct, 1)[0]
assert abs(slope_two / (B / 2) - 1) < 0.02
assert abs(slope_one / B - 1) < 0.02
assert abs(slope_two / slope_one - 0.5) < 0.01
print(f"exact slope, direct {10*slope_one:.1f} MV/cm")
print(f"exact slope, best trap {10*slope_two:.1f} MV/cm")
print(f"slope ratio {slope_two/slope_one:.4f}")

# Uniformly spread traps: active layer around the best position


def relative_rate(x):
    first, second = actions(x, FIELD)
    return 2 / (np.exp(first - S / 2) + np.exp(second - S / 2))


layer_num = quad(relative_rate, 0, L, points=[x_best], limit=200)[0]
layer = np.pi / (2 * KAPPA_BEST)
assert abs(layer_num / layer - 1) < 0.005
print(f"kappa at best trap {KAPPA_BEST:.3f} 1/nm")
print(f"active layer: formula {layer:.4f} nm, quadrature {layer_num:.4f} nm")

left, right = wkb_widths(x_best, FIELD)
rate = left * right / (left + right) / HBAR_EV
print(f"widths at x*: left {left:.3e} eV, right {right:.3e} eV")
print(f"1D rate per trap {rate:.3e} 1/s, current {rate*const.e:.3e} A")

# Sizes of neglected effects, with rough typical material values
eps_optical, eps_static, gap = 2.1, 3.9, 9.0
image = const.e / (16 * np.pi * const.epsilon_0 * eps_optical) * 1e9
S_im, x_im = split_action(lambda x: PHI - FIELD * x - image / x)
print(f"image force (eps {eps_optical}): S {S_im:.2f}, x* {x_im:.3f} nm")
S_fr, x_fr = split_action(
    lambda x: (PHI - FIELD * x) * (1 - (PHI - FIELD * x) / gap))
print(f"two-band, gap {gap:.1f} eV: S {S_fr:.2f}, x* {x_fr:.3f} nm")

kT = const.k * 300 / const.e
for name, share in (("direct", 1.0), ("two-step", 0.5)):
    def boost(energy):
        return np.exp(share * S * (1 - (1 - energy / PHI)**1.5))
    cold = quad(boost, -2, 0, limit=200)[0]
    warm = quad(lambda e: boost(e) * expit(-e / kT), -2, 1.2,
                points=[0], limit=200)[0]
    print(f"300 K over 0 K, {name}: factor {warm/cold:.3f}")

sheet = 1e11                              # filled traps per cm^2, rough
dF = const.e * sheet * 1e4 / (const.epsilon_0 * eps_static) * 1e-9
print(f"trapped charge {sheet:.0e} 1/cm2: field change {10*dF:.4f} MV/cm")
print(f"  resulting change of S/2 about {S/2*dF/FIELD:.3f}")

relax = 1.5                               # energy lost on capture, eV, rough
w = relax / PHI
u = brentq(lambda v: 1 - v**1.5 - (v + w)**1.5, 0, 1)
assert (PHI + relax) / FIELD < THICKNESS
share = 1 - u**1.5
# Brute scan: the slower of the two hops must be fastest at the equal split
v = np.linspace(0, 1, 100001)
scan = np.min(np.maximum(1 - v**1.5, (v + w)**1.5))
assert abs(scan - share) < 1e-4
print(f"relaxation {relax:.1f} eV: exponent {share:.3f} S = {share*S:.2f}")
print(f"  best x/L {1-u:.3f}, rate factor {np.exp(-(share-0.5)*S):.2e}")
print("all tests passed")
```

Running it gives:

```
barrier height 3.10 eV, mass 0.42 m_e
cathode Fermi energy 1.00 eV, oxide 8.0 nm
field 6.0 MV/cm, oxide voltage 4.80 V
barrier length L 5.167 nm
Fowler-Nordheim B 241.6 MV/cm, half 120.8 MV/cm
total action S 40.27, half 20.14
exp(-S) 3.240e-18, exp(-S/2) 1.800e-09
quadrature: S 40.271, half-action position 1.9119 nm
best trap: x/L 0.3700, x 1.912 nm
best trap depth 1.953 eV, ratio 0.6300
trap at L/2: S1 26.03, S2 14.24
exact scattering at 8 MV/cm: x/L, width eV, WKB eV, area ratio
  0.30 2.797e-05 2.748e-05 0.9790
  0.37 2.941e-06 2.935e-06 0.9900
  0.45 1.480e-05 1.532e-05 1.0183
prefactor ratio g 1.718
F MV/cm, exact best x/L, shifted WKB x/L, max area eV, WKB eV
  6 0.3753 0.3757 2.864e-08 2.895e-08
  8 0.3769 0.3776 4.372e-06 4.444e-06
  10 0.3784 0.3794 8.897e-05 9.109e-05
exact slope, direct 241.7 MV/cm
exact slope, best trap 120.6 MV/cm
slope ratio 0.4991
kappa at best trap 4.640 1/nm
active layer: formula 0.3385 nm, quadrature 0.3390 nm
widths at x*: left 1.208e-08 eV, right 7.030e-09 eV
1D rate per trap 6.751e+06 1/s, current 1.082e-12 A
image force (eps 2.1): S 37.58, x* 1.983 nm
two-band, gap 9.0 eV: S 35.81, x* 2.018 nm
300 K over 0 K, direct: factor 1.579
300 K over 0 K, two-step: factor 1.114
trapped charge 1e+11 1/cm2: field change 0.0464 MV/cm
  resulting change of S/2 about 0.156
relaxation 1.5 eV: exponent 0.781 S = 31.43
  best x/L 0.636, rate factor 1.24e-05
all tests passed
```
